# Coulomb and exchange matrices from unique integrals, with incremental direct-SCF builds: a numerical check

```python
"""
Result under test: Coulomb and exchange matrices
    J_pq = sum_rs (pq|rs) D_rs,   K_pr = sum_qs (pq|rs) D_qs
follow from the permutationally unique real integrals by six updates per
quartet, weighted by its degeneracy g, and a final symmetrization.
D is a real symmetric total density and G = J - K/2.
Linearity gives the incremental build G[D_new] = G[D_old] + G[D_new - D_old].
Schwarz screening with threshold tau adds an error that has a computed bound.
Example: CH4, restricted Hartree-Fock, 6-31G, Hartree atomic units.
"""
import numpy as np
from scipy.linalg import eigh
from pyscf import gto, scf


def unique_quartets(n):
    pairs = [(p, q) for p in range(n) for q in range(p + 1)]
    return np.array([pairs[i] + pairs[j]
                     for i in range(len(pairs)) for j in range(i + 1)])


def degeneracies(quartets):
    p, q, r, s = quartets.T
    return ((1 + (p != q)) * (1 + (r != s))
            * (1 + ((p != r) | (q != s))))


def orbit(p, q, r, s):
    """Distinct index permutations that leave a real integral unchanged."""
    return {(p, q, r, s), (q, p, r, s), (p, q, s, r), (q, p, s, r),
            (r, s, p, q), (s, r, p, q), (r, s, q, p), (s, r, q, p)}


def six_updates(quartets, values, g, D):
    A, B = np.zeros_like(D), np.zeros_like(D)
    weighted = (g * values).tolist()
    for (p, q, r, s), x in zip(quartets.tolist(), weighted):
        A[p, q] += 0.5 * x * D[r, s]
        A[r, s] += 0.5 * x * D[p, q]
        B[p, r] += 0.25 * x * D[q, s]
        B[q, s] += 0.25 * x * D[p, r]
        B[p, s] += 0.25 * x * D[q, r]
        B[q, r] += 0.25 * x * D[p, s]
    return (A + A.T) / 2, (B + B.T) / 2


def full_sums(tensor, D):
    """J and K from their definitions, using all N^4 integrals."""
    return (np.einsum('pqrs,rs->pq', tensor, D),
            np.einsum('pqrs,qs->pr', tensor, D))


def screened_G(quartets, values, g, Q, D, tau):
    """Return G, the number of quartets kept, and the skipped-error bound."""
    p, q, r, s = quartets.T
    size = g * Q[p, q] * Q[r, s]
    a = np.abs(D)
    bounds = size * np.array([a[r, s] / 2, a[p, q] / 2, a[q, s] / 8,
                              a[p, r] / 8, a[q, r] / 8, a[p, s] / 8])
    keep = bounds.max(axis=0) >= tau
    J, K = six_updates(quartets[keep], values[keep], g[keep], D)
    return J - K / 2, int(keep.sum()), bounds[:, ~keep].sum()


def shell_build(mol, D, tensor):
    """Six block updates per unique shell quartet, integrals on demand."""
    loc = mol.ao_loc_nr()
    block = [slice(loc[i], loc[i + 1]) for i in range(mol.nbas)]
    quartets = unique_quartets(mol.nbas)
    A, B = np.zeros_like(D), np.zeros_like(D)
    for shells, g in zip(quartets.tolist(), degeneracies(quartets).tolist()):
        p, q, r, s = [block[i] for i in shells]
        v = mol.intor_by_shell('int2e_sph', shells)
        assert np.allclose(v, tensor[p, q, r, s], atol=1e-10)
        v = g * v
        A[p, q] += 0.5 * np.einsum('pqrs,rs->pq', v, D[r, s])
        A[r, s] += 0.5 * np.einsum('pqrs,pq->rs', v, D[p, q])
        B[p, r] += 0.25 * np.einsum('pqrs,qs->pr', v, D[q, s])
        B[q, s] += 0.25 * np.einsum('pqrs,pr->qs', v, D[p, r])
        B[p, s] += 0.25 * np.einsum('pqrs,qr->ps', v, D[q, r])
        B[q, r] += 0.25 * np.einsum('pqrs,ps->qr', v, D[p, s])
    return (A + A.T) / 2, (B + B.T) / 2, len(quartets)


def density_from(F, S, n_occ):
    C = eigh(F, S)[1][:, :n_occ]
    return 2 * C @ C.T


def diis_mix(focks, residuals):
    """Combination of Fock matrices with the smallest mixed residual."""
    m = len(focks)
    overlap = np.array([[np.sum(a * b) for b in residuals]
                        for a in residuals])
    matrix = np.ones((m + 1, m + 1))
    matrix[:m, :m] = overlap / np.abs(overlap).max()
    matrix[m, m] = 0.0
    target = np.zeros(m + 1)
    target[m] = 1.0
    weights = np.linalg.lstsq(matrix, target, rcond=None)[0][:m]
    weights /= weights.sum()
    return sum(w * F for w, F in zip(weights, focks))


rng = np.random.default_rng(7)

# One symmetry orbit at a time: every coincidence pattern of four indices.
n_small = 4
D_small = rng.normal(size=(n_small, n_small))
D_small = D_small + D_small.T
small = unique_quartets(n_small)
for quartet, g in zip(small, degeneracies(small)):
    tensor = np.zeros((n_small,) * 4)
    for image in orbit(*quartet.tolist()):
        tensor[image] = 1.0
    J, K = six_updates(quartet[None, :], np.ones(1), np.array([g]), D_small)
    J_ref, K_ref = full_sums(tensor, D_small)
    assert np.allclose(J, J_ref, atol=1e-12)
    assert np.allclose(K, K_ref, atol=1e-12)

# Methane: hydrogens on alternating corners of a cube around carbon.
bond = 2.05
c = bond / np.sqrt(3.0)
atoms = [('C', (0, 0, 0)), ('H', (c, c, c)), ('H', (c, -c, -c)),
         ('H', (-c, c, -c)), ('H', (-c, -c, c))]
mol = gto.M(atom=atoms, unit='Bohr', basis='6-31g', verbose=0)
N = mol.nao_nr()
eri = mol.intor('int2e', aosym='s1').reshape(N, N, N, N)
S = mol.intor('int1e_ovlp')
h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
n_occ = mol.nelectron // 2

quartets = unique_quartets(N)
g = degeneracies(quartets)
values = eri[tuple(quartets.T)]
assert all(len(orbit(*x)) == d for x, d in zip(quartets.tolist(), g.tolist()))
assert g.sum() == N**4

Q = np.sqrt(np.maximum(np.einsum('pqpq->pq', eri), 0.0))
schwarz = Q[:, :, None, None] * Q[None, None, :, :]
assert np.all(np.abs(eri) <= schwarz * (1 + 1e-9) + 1e-11)

print(f"CH4 6-31G, C-H distance: {bond:.2f} bohr")
print(f"basis functions N: {N}; electrons: {mol.nelectron}")
print(f"all integrals N^4: {N**4}; unique: {len(quartets)}; "
      f"ratio: {N**4 / len(quartets):.3f}")
for d in (1, 2, 4, 8):
    print(f"unique quartets with degeneracy {d}: {np.sum(g == d)}")

# Plain iteration from the core Hamiltonian, with no screening at all.
plain = [density_from(h, S, n_occ)]
for _ in range(59):
    J, K = full_sums(eri, plain[-1])
    plain.append(density_from(h + J - K / 2, S, n_occ))
print(f"plain unscreened iteration from core, {len(plain)} densities:")
print(f"  last max|D_n - D_(n-1)|: {np.abs(plain[-1] - plain[-2]).max():.1e}"
      f"; max|D_n - D_(n-2)|: {np.abs(plain[-1] - plain[-3]).max():.1e}")

# Incremental SCF with DIIS, started from superposed atomic densities.
# A screened build from the full density runs alongside.
tau, density_tol = 1e-8, 1e-6
D = np.array(scf.hf.init_guess_by_minao(mol))
D = (D + D.T) / 2
D_old, G = np.zeros((N, N)), np.zeros((N, N))
error_bound = 0.0
rows, densities, focks, residuals = [], [], [], []
converged = False
for iteration in range(1, 41):
    change = D - D_old
    step, n_inc, bound = screened_G(quartets, values, g, Q, change, tau)
    G = G + step
    error_bound += bound
    G_full, n_full, bound_full = screened_G(quartets, values, g, Q, D, tau)
    J_ref, K_ref = full_sums(eri, D)
    G_ref = J_ref - K_ref / 2
    error_inc = np.abs(G - G_ref).sum()
    error_full = np.abs(G_full - G_ref).sum()
    assert error_inc <= error_bound + 1e-10
    assert error_full <= bound_full + 1e-10
    F = h + G
    energy = 0.5 * np.sum(D * (h + F)) + mol.energy_nuc()
    rows.append((iteration, np.abs(change).max(), n_inc, n_full,
                 error_inc, error_full, energy))
    densities.append(D)
    if np.abs(change).max() < density_tol:
        converged = True
        break
    focks = (focks + [F])[-6:]
    residuals = (residuals + [F @ D @ S - S @ D @ F])[-6:]
    D_old = D
    D = density_from(diis_mix(focks, residuals), S, n_occ)
assert converged

# Unscreened builds: functions, shells, and a sum of density differences.
J, K = six_updates(quartets, values, g, D)
J_shell, K_shell, n_shell_quartets = shell_build(mol, D, eri)
build_error = max(np.abs(J - J_ref).max(), np.abs(K - K_ref).max())
shell_error = max(np.abs(J_shell - J_ref).max(),
                  np.abs(K_shell - K_ref).max())
assert build_error < 1e-10 and shell_error < 1e-9
G_sum, previous = np.zeros((N, N)), np.zeros((N, N))
for density in densities[:3]:
    J_step, K_step = six_updates(quartets, values, g, density - previous)
    G_sum += J_step - K_step / 2
    previous = density
J3, K3 = full_sums(eri, densities[2])
linear_error = np.abs(G_sum - (J3 - K3 / 2)).max()
assert linear_error < 1e-10

# Two misuses must fail: degeneracy 8 everywhere, and a nonsymmetric density.
J_bad, K_bad = six_updates(quartets, values, np.full_like(g, 8), D)
wrong_g = np.abs((J_bad - K_bad / 2) - G_ref).max()
D_skew = D + 0.1 * np.triu(np.ones((N, N)), 1)
K_skew = six_updates(quartets, values, g, D_skew)[1]
wrong_D = np.abs(K_skew - full_sums(eri, D_skew)[1]).max()
assert wrong_g > 1e-2 and wrong_D > 1e-3

print(f"max error of J,K, six updates: {build_error:.1e} hartree")
print(f"unique shell quartets: {n_shell_quartets} from {mol.nbas} shells")
print(f"max error of J,K, shell version: {shell_error:.1e} hartree")
print(f"max error of G, 3 unscreened increments: {linear_error:.1e} hartree")
print(f"max error of G if g=8 everywhere: {wrong_g:.3f} hartree")
print(f"max error of K, nonsymmetric D: {wrong_D:.3f} hartree")

# One coincident quartet (10|10) between the two lowest carbon s functions.
one = np.array([[1, 0, 1, 0]])
v = eri[1, 0, 1, 0]
J1, K1 = six_updates(one, np.array([v]), degeneracies(one), D)
assert np.isclose(J1[1, 0], 2 * v * D[1, 0], atol=1e-13)
assert np.allclose([K1[1, 1], K1[0, 0], K1[1, 0]],
                   [v * D[0, 0], v * D[1, 1], v * D[1, 0]], atol=1e-13)
labels = [' '.join(x.split()[1:]) for x in mol.ao_labels()[:2]]
print(f"quartet (10|10): function 0 = {labels[0]}, function 1 = {labels[1]}")
print(f"  integral v: {v:.6f} hartree; degeneracy: {degeneracies(one)[0]}")
print(f"  D_00: {D[0, 0]:.6f}; D_11: {D[1, 1]:.6f}; D_10: {D[1, 0]:.6f}")
print(f"  gain of J_10: {J1[1, 0]:.6f} hartree")
print(f"  gain of K_11: {K1[1, 1]:.6f}; K_00: {K1[0, 0]:.6f}; "
      f"K_10: {K1[1, 0]:.6f} hartree")

print(f"screening threshold tau: {tau:.0e} hartree; "
      f"density tolerance: {density_tol:.0e}")
print("errors below: sum of |error| over all elements of G, hartree")
print("iter  max|dD|  kept(dD)  kept(D)  err(dD)  err(D)  energy/hartree")
for row in rows:
    if row[0] <= 12 or row[0] % 5 == 0 or row[0] == len(rows):
        print("%3d  %.1e  %6d  %6d  %.1e  %.1e  %.8f" % row)

total_inc = sum(row[2] for row in rows)
total_full = sum(row[3] for row in rows)
assert total_inc < total_full
assert rows[-1][2] < rows[-1][3]
F_ref = h + G_ref
residual = np.abs(F_ref @ D @ S - S @ D @ F_ref).max()

reference = scf.RHF(mol)
reference.conv_tol = 1e-12
E_ref = reference.kernel()
assert reference.converged
energy_error = energy - E_ref
assert abs(energy_error) < 1e-6
assert abs(energy_error) <= 0.5 * np.abs(D).max() * error_bound + 1e-9
energy_rebuilt = 0.5 * np.sum(D * (2 * h + G_full)) + mol.energy_nuc()
assert abs(energy_rebuilt - E_ref) < 1e-6

print(f"quartets kept, all iterations, from dD: {total_inc}")
print(f"quartets kept, all iterations, from D: {total_full}")
print(f"ratio of these totals: {total_inc / total_full:.3f}")
print(f"accumulated error bound for G: {error_bound:.1e} hartree")
print(f"max |FDS-SDF| with unscreened F: {residual:.1e} hartree")
print(f"incremental energy: {energy:.8f} hartree")
print(f"separate SCF solver: {E_ref:.8f} hartree")
print(f"incremental minus separate: {energy_error:.1e} hartree")
print(f"rebuilt from full D minus separate: "
      f"{energy_rebuilt - E_ref:.1e} hartree")
print("checks complete")
```

It prints:

```
CH4 6-31G, C-H distance: 2.05 bohr
basis functions N: 17; electrons: 10
all integrals N^4: 83521; unique: 11781; ratio: 7.089
unique quartets with degeneracy 1: 17
unique quartets with degeneracy 2: 136
unique quartets with degeneracy 4: 2448
unique quartets with degeneracy 8: 9180
plain unscreened iteration from core, 60 densities:
  last max|D_n - D_(n-1)|: 1.2e-14; max|D_n - D_(n-2)|: 2.0e-14
max error of J,K, six updates: 8.0e-15 hartree
unique shell quartets: 4186 from 13 shells
max error of J,K, shell version: 8.0e-15 hartree
max error of G, 3 unscreened increments: 7.1e-15 hartree
max error of G if g=8 everywhere: 35.407 hartree
max error of K, nonsymmetric D: 0.839 hartree
quartet (10|10): function 0 = C 1s, function 1 = C 2s
  integral v: 0.071451 hartree; degeneracy: 4
  D_00: 2.062295; D_11: 0.280538; D_10: -0.096452
  gain of J_10: -0.013783 hartree
  gain of K_11: 0.147353; K_00: 0.020045; K_10: -0.006892 hartree
screening threshold tau: 1e-08 hartree; density tolerance: 1e-06
errors below: sum of |error| over all elements of G, hartree
iter  max|dD|  kept(dD)  kept(D)  err(dD)  err(D)  energy/hartree
  1  2.1e+00   11709   11709  1.9e-13  1.9e-13  -40.02443871
  2  3.0e-01   11709   11709  2.4e-13  1.8e-13  -40.17513743
  3  4.6e-02   11709   11709  2.2e-13  1.5e-13  -40.18027133
  4  1.2e-02   11709   11709  2.2e-13  1.7e-13  -40.18053275
  5  1.5e-03   11709   11709  2.2e-13  1.5e-13  -40.18053399
  6  2.6e-04   11679   11709  7.5e-08  1.7e-13  -40.18053407
  7  1.3e-05   11429   11709  3.2e-07  1.4e-13  -40.18053407
  8  1.8e-06    9806   11709  9.6e-07  1.6e-13  -40.18053408
  9  3.8e-07    7179   11709  3.0e-06  1.7e-13  -40.18053409
quartets kept, all iterations, from dD: 98638
quartets kept, all iterations, from D: 105381
ratio of these totals: 0.936
accumulated error bound for G: 5.6e-05 hartree
max |FDS-SDF| with unscreened F: 3.4e-08 hartree
incremental energy: -40.18053409 hartree
separate SCF solver: -40.18053406 hartree
incremental minus separate: -2.6e-08 hartree
rebuilt from full D minus separate: 0.0e+00 hartree
checks complete
```
